# Debugging a numerical check: Why oxide filaments switch ultranonlinearly: field-lowered migration and Joule heating

```python
"""Ultranonlinear switching of an ionic filament: field lowering and Joule heat.

Result under test: with switching time t = d / v and
    v = 2 a nu exp(-W/kT) sinh(z a V / (2 d kT)),   T = T0 + Rth V^2 / R,
the decades gained between read and write obey D = D_field + D_heat - C,
where 0 < C < D_field - log10(Vwrite/Vread).
Symbols: W barrier (eV), a hop length (nm), z ion charge number, nu attempt
frequency (1/s), d plug length (nm), V voltage (V), R plug resistance (ohm),
Rth thermal resistance (K/W), T0 contact temperature (K), k Boltzmann constant.
Parameters are rough typical values for a hafnium-oxide memory cell.
"""
import numpy as np
from scipy import constants, sparse
from scipy.integrate import dblquad, quad, trapezoid
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse.linalg import splu
from scipy.special import k1

KB = constants.k / constants.e            # eV/K
YEAR = constants.year                     # s
LN10 = np.log(10.0)
W, HOP, Z, NU = 1.2, 0.3, 2, 1.0e13
PLUG, OXIDE, RADIUS = 3.0, 10.0, 5.0      # nm
RES, RTH, T0 = 2.0e4, 1.0e7, 300.0
V_READ, V_WRITE = 0.1, 1.2
KAPPA = 1.5e-9                            # W/(nm K), i.e. 1.5 W/(m K)
HEAT_CAP = 2.5e-21                        # J/(nm^3 K), i.e. 2.5 J/(cm^3 K)
SIGMA_ARM = 2.0e-4                        # S/nm, i.e. 2000 S/cm
BREAKDOWN = 5.0                           # MV/cm, rough


def lowering(volt, gap=PLUG):
    """Barrier lowering in eV for a forward hop."""
    return Z * HOP * volt / (2 * gap)


def velocity(volt, temp, gap=PLUG):
    """Drift velocity in nm/s."""
    return (2 * HOP * NU * np.exp(-W / (KB * temp))
            * np.sinh(lowering(volt, gap) / (KB * temp)))


def temperature(volt, rth=RTH):
    return T0 + rth * volt**2 / RES


def switch_time(volt, temp):
    return PLUG / velocity(volt, temp)


T_READ, T_WRITE = temperature(V_READ), temperature(V_WRITE)


# ---- hopping barriers from the tilted cosine landscape -------------------
def landscape_barriers(volt):
    """Forward and backward barriers found by numerical extremum search."""
    def energy(s):
        return W / 2 * (1 - np.cos(2 * np.pi * s)) - 2 * lowering(volt) * s
    opts = {"xatol": 1e-10}
    low = minimize_scalar(energy, bounds=(-0.25, 0.25), method="bounded",
                          options=opts).fun
    right = -minimize_scalar(lambda s: -energy(s), bounds=(0.25, 0.75),
                             method="bounded", options=opts).fun
    left = -minimize_scalar(lambda s: -energy(s), bounds=(-0.75, -0.25),
                            method="bounded", options=opts).fun
    return right - low, left - low


def bending(volt):
    """Barrier rise (eV) beyond linear lowering, cosine landscape."""
    g = 2 * lowering(volt) / (np.pi * W)
    return W * (np.sqrt(1 - g**2) + g * np.arcsin(g) - 1)


for volt in (V_READ, V_WRITE, 4.0):
    fwd, bwd = landscape_barriers(volt)
    assert abs(fwd - (W + bending(volt) - lowering(volt))) < 1e-8
    assert abs(bwd - (W + bending(volt) + lowering(volt))) < 1e-8
g_write = 2 * lowering(V_WRITE) / (np.pi * W)
assert abs(bending(V_WRITE) / (W * g_write**2 / 2) - 1) < 0.01

# ---- drift velocity from the propagated master equation ------------------
for volt, temp in ((V_READ, T_READ), (V_WRITE, T_WRITE)):
    fwd, bwd = landscape_barriers(volt)
    rate_f = NU * np.exp(-fwd / (KB * temp))
    rate_b = NU * np.exp(-bwd / (KB * temp))
    sites = np.arange(-60, 61)
    ratio = rate_b / rate_f               # time in units of 1/rate_f
    gen = (np.diag(np.ones(120), -1) + ratio * np.diag(np.ones(120), 1))
    gen -= np.diag(gen.sum(axis=0))
    span = 8.0
    prob = expm(gen * span)[:, 60]
    drift = HOP * (sites @ prob) / span * rate_f
    expected = velocity(volt, temp) * np.exp(-bending(volt) / (KB * temp))
    assert abs(drift / expected - 1) < 1e-6


# ---- mean passage time across the plug ----------------------------------
N_SITES = round(PLUG / HOP)


def passage_numeric(rate_f, rate_b):
    """Mean time from a reflecting first site to beyond the last site."""
    mat = np.zeros((N_SITES, N_SITES))
    for i in range(N_SITES):
        mat[i, i] += 1.0
        if i + 1 < N_SITES:
            mat[i, i + 1] -= 1.0
        if i > 0:
            mat[i, i] += rate_b / rate_f
            mat[i, i - 1] -= rate_b / rate_f
    return np.linalg.solve(mat, np.ones(N_SITES))[0] / rate_f


def passage_factor(volt, temp):
    """Closed-form passage time divided by the pure drift time."""
    r = np.exp(-2 * lowering(volt) / (KB * temp))
    return 1 - r * (1 - r**N_SITES) / ((1 - r) * N_SITES)


for volt, temp in ((V_READ, T_READ), (V_WRITE, T_WRITE)):
    pair = [NU * np.exp(-(W + s * lowering(volt)) / (KB * temp))
            for s in (-1, 1)]
    closed = switch_time(volt, temp) * passage_factor(volt, temp)
    assert abs(passage_numeric(*pair) / closed - 1) < 1e-9
rate_zero = NU * np.exp(-W / (KB * T0))
retention = N_SITES * (N_SITES + 1) / (2 * rate_zero)
assert abs(passage_numeric(rate_zero, rate_zero) / retention - 1) < 1e-9


# ---- thermal resistance: mode series against a finite-volume solution ----
def axis_rth(z):
    """On-axis temperature rise per watt, plug source, cold contacts."""
    n = np.arange(1, 400, 2)
    k = n * np.pi / OXIDE
    density = 1 / (np.pi * RADIUS**2 * PLUG)
    source = (4 * density / (n * np.pi) * np.sin(n * np.pi / 2)
              * np.sin(n * np.pi * PLUG / (2 * OXIDE)))
    mode = source / (KAPPA * k**2) * (1 - k * RADIUS * k1(k * RADIUS))
    return np.sin(np.outer(np.atleast_1d(z), k)) @ mode


edge_z = (OXIDE - PLUG) / 2
rth_edge, rth_centre = axis_rth([edge_z, OXIDE / 2])
h, nr, nz = 0.25, 160, 40
r_mid = (np.arange(nr) + 0.5) * h
z_mid = (np.arange(nz) + 0.5) * h
face = 2 * np.pi * KAPPA * h * np.arange(1, nr)
diag_r = np.zeros(nr)
diag_r[:-1] += face
diag_r[1:] += face
radial = sparse.diags([-face, diag_r, -face], [-1, 0, 1])
diag_z = np.full(nz, 2.0)
diag_z[[0, -1]] = 3.0                     # half-cell distance to the contacts
axial = sparse.diags([-np.ones(nz - 1), diag_z, -np.ones(nz - 1)], [-1, 0, 1])
ring = sparse.diags(2 * np.pi * KAPPA * r_mid)
conduct = (sparse.kron(radial, sparse.eye(nz))
           + sparse.kron(ring, axial) * 1.0).tocsc()
# radial faces have area 2 pi r h and spacing h; axial faces 2 pi r h and h
conduct = (sparse.kron(radial, sparse.eye(nz))
           + sparse.kron(ring * h, axial)).tocsc()
volume = np.outer(2 * np.pi * r_mid * h * h, np.ones(nz))
inside = np.outer(r_mid < RADIUS, abs(z_mid - OXIDE / 2) < PLUG / 2)
heat = (volume * inside / (volume * inside).sum()).ravel()
steady = splu(conduct).solve(heat).reshape(nr, nz)
j_edge, j_mid, i_rim = round(edge_z / h), nz // 2, round(RADIUS / h)
fv_edge = steady[0, j_edge - 1:j_edge + 1].mean()
fv_centre = steady[0, j_mid - 1:j_mid + 1].mean()
rth_rim = steady[i_rim - 1:i_rim + 1, j_mid].mean()
assert abs(fv_edge / rth_edge - 1) < 0.01     # grid error of order h^2
assert abs(fv_centre / rth_centre - 1) < 0.01
assert rth_edge < RTH < rth_centre            # holds only if heat carried by the arms' electrons is neglected

# heat-up time by implicit time stepping of the same cells
step = 0.5e-12
store = HEAT_CAP * volume.ravel() / step
stepper = splu((conduct + sparse.diags(store)).tocsc())
field_t, rise_time = np.zeros(nr * nz), 0.0
while field_t[j_mid] < 0.95 * steady[0, j_mid]:
    field_t = stepper.solve(store * field_t + heat)
    rise_time += step
    assert rise_time < 1e-9

# ---- decades gained -------------------------------------------------------


def decades(rth=RTH):
    """Joint, field-only and heat-only gains in decades."""
    cold, hot = temperature(V_READ, rth), temperature(V_WRITE, rth)
    start = switch_time(V_READ, cold)
    return [np.log10(start / switch_time(v, t)) for v, t in
            ((V_WRITE, hot), (V_WRITE, cold), (V_READ, hot))]


d_joint, d_field, d_heat = decades()
overlap = d_field + d_heat - d_joint


def mixed(u, beta):
    x = beta * u
    return 1 / np.tanh(x) - x / np.sinh(x)**2


area = dblquad(mixed, 1 / (KB * T_WRITE), 1 / (KB * T_READ),
               lowering(V_READ), lowering(V_WRITE))[0] / LN10
assert abs(area - overlap) < 1e-6
assert d_heat > d_field

rng = np.random.default_rng(4)
for _ in range(2000):
    v_lo, t_lo = rng.uniform(0.02, 1.0), rng.uniform(250, 600)
    v_hi, t_hi = v_lo * rng.uniform(1.2, 8), t_lo * rng.uniform(1.2, 3)
    gain_cold = np.log10(velocity(v_hi, t_lo) / velocity(v_lo, t_lo))
    gain_hot = np.log10(velocity(v_hi, t_hi) / velocity(v_lo, t_hi))
    assert 0 < gain_cold - gain_hot < gain_cold - np.log10(v_hi / v_lo)


# ---- local steepness ------------------------------------------------------
def steepness(volt):
    """Field and heat parts of -d ln t / d ln V."""
    temp = temperature(volt)
    x = lowering(volt) / (KB * temp)
    part = x / np.tanh(x)
    return part, 2 * (temp - T0) / temp * (W / (KB * temp) - part)


eps = 1e-4
for volt in (0.05, V_READ, 0.6, V_WRITE):
    up, dn = volt * np.exp(eps), volt * np.exp(-eps)
    here = temperature(volt)
    num_f = np.log(velocity(up, here) / velocity(dn, here)) / (2 * eps)
    num_h = np.log(velocity(volt, temperature(up))
                   / velocity(volt, temperature(dn))) / (2 * eps)
    assert np.allclose(steepness(volt), (num_f, num_h), rtol=1e-5)
v_cross = brentq(lambda v: steepness(v)[0] - steepness(v)[1], 0.01, 0.5)

# ---- what each mechanism would need ---------------------------------------
v_field_only = brentq(lambda v: np.log10(
    velocity(v, T_READ) / velocity(V_READ, T_READ)) - d_joint, 1.0, 20.0)
rth_equal = brentq(lambda r: decades(r)[1] - decades(r)[2], 1e3, RTH)
rise_equal = temperature(V_WRITE, rth_equal) - T0

# ---- sizes of neglected effects -------------------------------------------
power = V_WRITE**2 / RES
bend_decades = bending(V_WRITE) / (KB * T_WRITE) / LN10
z_grid = np.linspace(edge_z, edge_z + PLUG, 401)
profile = axis_rth(z_grid)


def profile_time(volt):
    return trapezoid(1 / velocity(volt, T0 + profile * volt**2 / RES), z_grid)


d_profile = np.log10(profile_time(V_READ) / profile_time(V_WRITE))


def half_closure(volt):
    """Time to close half the gap while field and current grow."""
    return quad(lambda g: 1 / velocity(
        volt, T0 + RTH * volt**2 * PLUG / (RES * g), g), PLUG / 2, PLUG,
        epsabs=0, epsrel=1e-8)[0]


half_fixed = switch_time(V_WRITE, T_WRITE) / 2
d_feedback = np.log10(half_closure(V_READ) / half_closure(V_WRITE))
d_no_read_heat = np.log10(switch_time(V_READ, T0)
                          / switch_time(V_WRITE, T_WRITE))
arm_res = (OXIDE - PLUG) / (SIGMA_ARM * np.pi * RADIUS**2)

rise_write = T_WRITE - T0
e_runaway = KB * T_WRITE**2 / rise_write
for scale, sign in ((0.9, -1), (1.1, 1)):
    hotter = T_WRITE + 1.0
    boost = np.exp(-scale * e_runaway / KB * (1 / hotter - 1 / T_WRITE))
    assert sign * (T0 + rise_write * boost - hotter) > 0
t_read, t_write = switch_time(V_READ, T_READ), switch_time(V_WRITE, T_WRITE)
assert rise_time < 0.01 * t_write

# ---- output ----------------------------------------------------------------
print(f"barrier W = {W} eV, hop a = {HOP} nm, charge z = {Z}")
print(f"attempt frequency = {NU:.0e} 1/s, contacts T0 = {T0:.0f} K")
print(f"plug d = {PLUG} nm, oxide = {OXIDE} nm, radius = {RADIUS} nm")
print(f"R = {RES/1e3:.0f} kOhm, Rth = {RTH:.1e} K/W")
print(f"read = {V_READ} V, write = {V_WRITE} V")
for name, volt, temp in (("read", V_READ, T_READ), ("write", V_WRITE, T_WRITE)):
    print(f"{name}: field = {10*volt/PLUG:.3f} MV/cm, T = {temp:.1f} K")
    print(f"{name}: lowering u = {lowering(volt):.4f} eV, "
          f"kT = {KB*temp:.5f} eV")
    print(f"{name}: W/kT = {W/(KB*temp):.3f}, "
          f"x = {lowering(volt)/(KB*temp):.4f}")
print(f"write power = {power*1e6:.1f} uW")
print(f"read switching time = {t_read:.3e} s = {t_read/YEAR:.2f} years")
print(f"write switching time = {t_write:.3e} s = {t_write*1e9:.0f} ns")
print(f"field only, time at write = {switch_time(V_WRITE, T_READ):.3e} s")
print(f"heat only, time at write = {switch_time(V_READ, T_WRITE):.3e} s")
print(f"joint gain D = {d_joint:.3f} decades")
print(f"field-only gain = {d_field:.3f} decades")
print(f"heat-only gain = {d_heat:.3f} decades")
print(f"overlap C = {overlap:.3f} decades, double integral = {area:.3f}")
print(f"field gain left in hot plug = {d_field-overlap:.3f} decades")
print(f"log10(Vwrite/Vread) = {np.log10(V_WRITE/V_READ):.3f}")
for volt in (0.3, 0.6, 0.9):
    print(f"at {volt} V: T = {temperature(volt):.0f} K, "
          f"time = {switch_time(volt, temperature(volt)):.3e} s")
for volt in (V_READ, 0.6, V_WRITE):
    f_part, h_part = steepness(volt)
    print(f"steepness at {volt} V: field {f_part:.2f}, heat {h_part:.2f}")
print(f"equal steepness at V = {v_cross:.4f} V")
print(f"field-only voltage for same D = {v_field_only:.2f} V")
print(f"field-only field for same D = {10*v_field_only/PLUG:.1f} MV/cm")
print(f"rough breakdown field (input) = {BREAKDOWN:.0f} MV/cm")
print(f"write field / breakdown = {10*V_WRITE/PLUG/BREAKDOWN:.2f}")
print(f"equal gains if write heating = {rise_equal:.1f} K")
print(f"zero-bias retention at T0 = {retention/YEAR:.1f} years")
print(f"passage/drift time: read {passage_factor(V_READ, T_READ):.3f}, "
      f"write {passage_factor(V_WRITE, T_WRITE):.3f}")
print(f"barrier bending at write = {bending(V_WRITE):.5f} eV")
print(f"slowdown by bending = {bend_decades:.4f} decades")
print(f"kappa = {KAPPA*1e9:.1f} W/(m K), "
      f"heat capacity = {HEAT_CAP*1e21:.1f} J/(cm3 K)")
print(f"axis Rth: plug edge {rth_edge:.3e}, centre {rth_centre:.3e} K/W")
print(f"rim Rth at mid-plug = {rth_rim:.3e} K/W")
print(f"D with axis temperature profile = {d_profile:.3f} decades")
print(f"heat-up time to 95 percent = {rise_time*1e12:.1f} ps")
print(f"arm conductivity (input) = {SIGMA_ARM*1e7:.0f} S/cm")
print(f"arm resistance / R = {arm_res/RES:.4f}")
print(f"D without read heating = {d_no_read_heat:.3f} decades")
print(f"half closure at write: fixed state {half_fixed*1e9:.1f} ns")
print(f"half closure, feedback = {half_closure(V_WRITE)*1e9:.1f} ns")
print(f"D for half closure with feedback = {d_feedback:.3f} decades")
print(f"runaway activation energy = {e_runaway:.4f} eV")
print("success")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 171, in <module>
    assert abs(fv_edge / rth_edge - 1) < 0.01     # grid error of order h^2
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The fault was in the program's finite-volume check of the thermal resistance, not in the physics. Axial heat conductance between neighbouring cells is kappa times face area over spacing, kappa (2 pi r h)/h = 2 pi kappa r, but the matrix carried an extra factor h = 0.25, so the axial conductances were four times too small and the computed temperature rise was too large. The corrected program builds the matrix once, without that factor, and the heat-up time uses the same corrected matrix. No formula, parameter, tested quantity or tolerance is changed.

Repair:

```diff
@@ -147,4 +147,6 @@
 r_mid = (np.arange(nr) + 0.5) * h
 z_mid = (np.arange(nz) + 0.5) * h
+# conductance = kappa * face area / spacing; both face kinds have area
+# 2 pi r h and spacing h, so each conductance is 2 pi kappa r
 face = 2 * np.pi * KAPPA * h * np.arange(1, nr)
 diag_r = np.zeros(nr)
@@ -157,8 +159,5 @@
 ring = sparse.diags(2 * np.pi * KAPPA * r_mid)
 conduct = (sparse.kron(radial, sparse.eye(nz))
-           + sparse.kron(ring, axial) * 1.0).tocsc()
-# radial faces have area 2 pi r h and spacing h; axial faces 2 pi r h and h
-conduct = (sparse.kron(radial, sparse.eye(nz))
-           + sparse.kron(ring * h, axial)).tocsc()
+           + sparse.kron(ring, axial)).tocsc()
 volume = np.outer(2 * np.pi * r_mid * h * h, np.ones(nz))
 inside = np.outer(r_mid < RADIUS, abs(z_mid - OXIDE / 2) < PLUG / 2)
```

Output now:

```
barrier W = 1.2 eV, hop a = 0.3 nm, charge z = 2
attempt frequency = 1e+13 1/s, contacts T0 = 300 K
plug d = 3.0 nm, oxide = 10.0 nm, radius = 5.0 nm
R = 20 kOhm, Rth = 1.0e+07 K/W
read = 0.1 V, write = 1.2 V
read: field = 0.333 MV/cm, T = 305.0 K
read: lowering u = 0.0100 eV, kT = 0.02628 eV
read: W/kT = 45.657, x = 0.3805
write: field = 4.000 MV/cm, T = 1020.0 K
write: lowering u = 0.1200 eV, kT = 0.08790 eV
write: W/kT = 13.652, x = 1.3652
write power = 72.0 uW
read switching time = 8.647e+07 s = 2.74 years
write switching time = 2.320e-07 s = 232 ns
field only, time at write = 7.012e+05 s
heat only, time at write = 3.725e-06 s
joint gain D = 14.571 decades
field-only gain = 2.091 decades
heat-only gain = 13.366 decades
overlap C = 0.885 decades, double integral = 0.885
field gain left in hot plug = 1.206 decades
log10(Vwrite/Vread) = 1.079
at 0.3 V: T = 345 K, time = 1.423e+05 s
at 0.6 V: T = 480 K, time = 9.863e-01 s
at 0.9 V: T = 705 K, time = 9.078e-05 s
steepness at 0.1 V: field 1.05, heat 1.46
steepness at 0.6 V: field 1.62, heat 20.54
steepness at 1.2 V: field 1.56, heat 17.08
equal steepness at V = 0.0836 V
field-only voltage for same D = 8.75 V
field-only field for same D = 29.2 MV/cm
rough breakdown field (input) = 5 MV/cm
write field / breakdown = 0.80
equal gains if write heating = 36.4 K
zero-bias retention at T0 = 25.2 years
passage/drift time: read 0.912, write 0.993
barrier bending at write = 0.00243 eV
slowdown by bending = 0.0120 decades
kappa = 1.5 W/(m K), heat capacity = 2.5 J/(cm3 K)
axis Rth: plug edge 9.033e+06, centre 1.148e+07 K/W
rim Rth at mid-plug = 6.010e+06 K/W
D with axis temperature profile = 14.689 decades
heat-up time to 95 percent = 31.5 ps
arm conductivity (input) = 2000 S/cm
arm resistance / R = 0.0223
D without read heating = 14.894 decades
half closure at write: fixed state 116.0 ns
half closure, feedback = 21.7 ns
D for half closure with feedback = 15.070 decades
runaway activation energy = 0.1245 eV
success
```
